# Two derivations of the diffusion-limited capture coefficient for hydrogen: a numerical check

```python
"""Capture of diffusing hydrogen by an immobile absorbing sphere.
Result under test: k = 4 pi R D, with R the capture radius and D the
diffusion coefficient. In the numerical solvers R = D = 1 and the
concentration far away is 1; currents are divided by the full solid angle,
so that the predicted steady current in three dimensions is 1.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.sparse import diags, identity, kron, lil_matrix
from scipy.sparse.linalg import cg, spsolve
from scipy.special import expit, i0e


def diffusion_shells(dimension, outer_radius, cells, surface_resistance=0.0):
    """Finite volumes between the absorber and a closed outer surface."""
    edges = np.geomspace(1.0, outer_radius, cells + 1)
    centres = 0.5 * (edges[1:] + edges[:-1])
    areas = edges ** (dimension - 1)
    volumes = np.diff(edges ** dimension) / dimension
    links = areas[1:-1] / np.diff(centres)
    trap_link = areas[0] / (centres[0] - 1.0 + surface_resistance)
    diagonal = np.zeros(cells)
    diagonal[:-1] += links
    diagonal[1:] += links
    diagonal[0] += trap_link
    outer_link = areas[-1] / (edges[-1] - centres[-1])
    return centres, volumes, diagonal, links, trap_link, outer_link


def steady_solution(surface_resistance):
    """Concentration held at 1 on a distant sphere."""
    r, _, diagonal, links, trap_link, outer_link = diffusion_shells(
        3, 2000.0, 800, surface_resistance)
    diagonal = diagonal.copy()
    diagonal[-1] += outer_link
    matrix = diags([-links, diagonal, -links], [-1, 0, 1], format="csc")
    source = np.zeros(len(r))
    source[-1] = outer_link
    c = spsolve(matrix, source)
    return r, c, trap_link * c[0]


def transient_current(dimension, times):
    """Current into the trap after a uniform start."""
    r, volumes, diagonal, links, trap_link, _ = diffusion_shells(
        dimension, 2000.0, 800)
    stiffness = diags([-links, diagonal, -links], [-1, 0, 1], format="csc")
    rate_matrix = (-diags(1.0 / volumes) @ stiffness).tocsc()
    run = solve_ivp(lambda t, c: rate_matrix @ c, (0.0, times[-1]),
                    np.ones(len(r)), method="BDF", t_eval=times,
                    jac=rate_matrix, rtol=1e-6, atol=1e-9)
    assert run.success
    return trap_link * run.y[0]


def cell_decay_ratio(cell_radius):
    """Slowest decay rate in a one-trap cell, divided by 4 pi R D N."""
    _, volumes, diagonal, links, _, _ = diffusion_shells(3, cell_radius, 1000)
    lowest = eigh_tridiagonal(
        diagonal / volumes, -links / np.sqrt(volumes[1:] * volumes[:-1]),
        eigvals_only=True, select="i", select_range=(0, 0))[0]
    return lowest * cell_radius ** 3 / 3.0


# Steady profile, steady current and partial absorption.
r, profile, steady_current = steady_solution(0.0)
near = r < 20.0
assert np.max(np.abs(profile[near] - (1.0 - 1.0 / r[near]))) < 1e-3
assert abs(steady_current - 1.0) < 1e-3
profile_at_two = np.interp(2.0, r, profile)
for resistance in (0.5, 4.0):
    partial_current = steady_solution(resistance)[2]
    assert abs(partial_current * (1.0 + resistance) - 1.0) < 2e-3

# Transient in three dimensions and lack of a plateau in two.
times = np.array([1.0, 10.0, 100.0, 1.0e4])
current_3d = transient_current(3, times)
current_2d = transient_current(2, times)
assert np.allclose(current_3d, 1.0 + 1.0 / np.sqrt(np.pi * times), rtol=2e-3)
assert current_3d[3] / current_3d[2] > 0.94
assert current_2d[3] / current_2d[2] < 0.60

# Decay of hydrogen in a closed spherical cell around one trap.
for cell_radius in (20.0, 50.0):
    predicted = 1.0 + 9.0 / (5.0 * cell_radius)
    assert abs(cell_decay_ratio(cell_radius) - predicted) < 5 / cell_radius**2


def coulomb_radius(onsager_over_radius):
    """Effective radius over R; positive argument means attraction."""
    return onsager_over_radius / (-np.expm1(-onsager_over_radius))


# Outward integration at unit current gives 1/(effective radius) far away.
for strength in (1.5, -1.5):
    run = solve_ivp(lambda x, c: (1.0 - strength * c) / x**2, (1.0, 1.0e5),
                    [0.0], method="LSODA", rtol=1e-9, atol=1e-11)
    assert run.success
    assert abs(run.y[0, -1] * coulomb_radius(strength) - 1.0) < 2e-4


def lattice_inverse_capture(side):
    """D a / k from the mean capture time in a periodic cubic lattice."""
    line = lil_matrix((side, side))
    for site in range(side):
        line[site, (site + 1) % side] = 1.0
        line[site, (site - 1) % side] = 1.0
    line, one = line.tocsr(), identity(side, format="csr")
    hops = (kron(kron(line, one), one) + kron(kron(one, line), one)
            + kron(kron(one, one), line)) / 6.0
    matrix = (identity(side**3, format="csr") - hops).tocsr()[1:, 1:]
    source = np.ones(side**3 - 1)
    capture_time = np.zeros_like(source)
    for _ in range(3):
        residual = source - matrix @ capture_time
        capture_time += cg(matrix, residual, atol=0.0)[0]
    assert np.max(np.abs(source - matrix @ capture_time)) < 1e-6
    return capture_time.sum() / side**6 / 6.0


# The leading finite-size error is proportional to 1/side.
mean_visits = quad(lambda t: i0e(t / 3.0) ** 3, 0.0, np.inf, limit=300)[0]
lattice_radius = 6.0 / (4.0 * np.pi * mean_visits)
extrapolated = 2 * lattice_inverse_capture(32) - lattice_inverse_capture(16)
lattice_radius_direct = 1.0 / (4.0 * np.pi * extrapolated)
assert abs(lattice_radius_direct / lattice_radius - 1.0) < 1e-3


def path_quantum_factor(u):
    """Zero-point and tunnelling factor of the hopping rate."""
    return np.sinh(u / 2.0) / np.sin(u / 2.0)


for u in (0.7, 1.0):
    quantum_well = np.exp(-u * (np.arange(200) + 0.5)).sum()
    tunnelling = quad(lambda x: np.exp(-x) * expit(2 * np.pi * x / u),
                      -30.0, 40.0, points=[0.0], limit=200)[0]
    direct = tunnelling / (quantum_well * u)
    assert abs(direct / path_quantum_factor(u) - 1.0) < 1e-6

# Worked example: rough typical values for atomic hydrogen in thermal SiO2.
temperature, hot_temperature = 300.0, 400.0          # K
prefactor, barrier = 1.0e-4, 0.20                    # cm2/s, eV
radius_nm, hop_nm, film_nm = 0.30, 0.50, 100.0
trap_density, hydrogen_density = 1.0e18, 1.0e15      # cm^-3
permittivity, extra_barrier, barrier_error = 3.9, 0.10, 0.05
binding, attempt_rate = 1.5, 1.0e13                 # eV, 1/s
boltzmann_ev = const.k / const.e
kT = boltzmann_ev * temperature
hot_kT = boltzmann_ev * hot_temperature
radius_cm = radius_nm * 1e-7
diffusion = prefactor * np.exp(-barrier / kT)
capture = 4 * np.pi * radius_cm * diffusion
hot_capture = 4 * np.pi * radius_cm * prefactor * np.exp(-barrier / hot_kT)
lifetime = 1.0 / (capture * trap_density)
length_nm = np.sqrt(diffusion * lifetime) * 1e7
cell_nm = (3.0 / (4.0 * np.pi * trap_density)) ** (1 / 3) * 1e7
cell_ratio = cell_decay_ratio(cell_nm / radius_nm)
transient_excess = radius_cm / np.sqrt(np.pi * diffusion * lifetime)
barrier_factor = 1 / (1 + hop_nm / radius_nm * np.exp(extra_barrier / kT))
onsager_nm = const.e**2 / (4 * np.pi * const.epsilon_0 * permittivity
                           * const.k * temperature) * 1e9
charge_factor = coulomb_radius(onsager_nm / radius_nm)

# Escape probability from the middle of a film with absorbing faces.
escape = 1.0 / np.cosh(film_nm / (2.0 * length_nm))
points = 999
step = film_nm / (points + 1)
bands = np.zeros((3, points))
bands[0, 1:] = bands[2, :-1] = -1.0
bands[1] = 2.0 + (step / length_nm) ** 2
faces = np.zeros(points)
faces[[0, -1]] = 1.0
escape_direct = solve_banded((1, 1), bands, faces)[points // 2]
assert abs(escape_direct / escape - 1.0) < 1e-3

# Isotope ratio, with a harmonic well and a parabolic barrier top whose
# curvatures are those of a cosine potential along the hopping path.
mass_h = const.m_p + const.m_e
mass_d = const.physical_constants["deuteron mass"][0] + const.m_e
classical_ratio = np.sqrt(mass_h / mass_d)
omega_h = (2 * np.pi / (hop_nm * 1e-9)
           * np.sqrt(barrier * const.e / (2 * mass_h)))
u_h = const.hbar * omega_h / (const.k * temperature)
factor_h = path_quantum_factor(u_h)
factor_d = path_quantum_factor(u_h * classical_ratio)

print("SOLVER TESTS (R = D = 1)")
print(f"steady current / (4 pi R D c_inf): {steady_current:.4f}")
print(f"steady c/c_inf at r = 2R: {profile_at_two:.4f}")
for t, j3, j2 in zip(times, current_3d, current_2d):
    print(f"Dt/R^2 = {t:g}: current 3D {j3:.4f}, 2D {j2:.4f}")
print(f"lattice mean visits G0: {mean_visits:.5f}")
print(f"lattice R_eff/a, formula: {lattice_radius:.4f}")
print(f"lattice R_eff/a, direct solution: {lattice_radius_direct:.4f}")
print("EXAMPLE INPUTS (rough typical values)")
print(f"temperature: {temperature:.0f} K; kT: {kT:.5f} eV")
print(f"D0: {prefactor:.1e} cm2/s; migration barrier: {barrier:.2f} eV")
print(f"R: {radius_nm:.2f} nm; hop length: {hop_nm:.2f} nm")
print(f"film thickness: {film_nm:.0f} nm")
print(f"trap density: {trap_density:.1e} cm^-3")
print(f"hydrogen density: {hydrogen_density:.1e} cm^-3")
print("EXAMPLE RESULTS")
print(f"D: {diffusion:.3e} cm2/s")
print(f"k = 4 pi R D: {capture:.3e} cm3/s = {capture * 1e-6:.3e} m3/s")
print(f"k for trap on reflecting plane: {capture / 2:.3e} cm3/s")
print(f"capture rate per empty trap: {capture * hydrogen_density:.2f} 1/s")
print(f"hydrogen lifetime: {lifetime * 1e6:.2f} microseconds")
print(f"capture length: {length_nm:.2f} nm")
print(f"classical k_D/k_H: {classical_ratio:.4f}")
print("NEGLECTED EFFECTS")
print(f"settling time R^2/D: {radius_cm**2 / diffusion * 1e9:.2f} ns")
print(f"transient excess at one lifetime if the trap were isolated: {100 * transient_excess:.2f} %")
print(f"trap cell radius b: {cell_nm:.2f} nm")
print(f"spherical one-trap cell, rate / (kN): {cell_ratio:.4f}")
print(f"single-site lattice R_eff: {lattice_radius * hop_nm:.4f} nm")
print(f"single-site lattice k / k: {lattice_radius * hop_nm / radius_nm:.3f}")
print(f"extra capture barrier: {extra_barrier:.2f} eV")
print(f"rough k factor from extra capture barrier: {barrier_factor:.4f}")
print(f"relative permittivity: {permittivity:.1f}")
print(f"Coulomb length r_c: {onsager_nm:.2f} nm")
print(f"k factor, proton and negative trap, same D: {charge_factor:.1f}")
print(f"escape from film centre to absorbing faces at trapping rate kN: {100 * escape:.2f} %")
print(f"H2 pairing / trapping: {2 * hydrogen_density / trap_density:.2e}")
print(f"largest filled trap share: {hydrogen_density / trap_density:.2e}")
print(f"binding: {binding:.1f} eV; attempt rate: {attempt_rate:.1e} 1/s")
print(f"release rate at {hot_temperature:.0f} K: "
      f"{attempt_rate * np.exp(-binding / hot_kT):.2e} 1/s")
print(f"k factor for {barrier_error:.2f} eV lower migration barrier: "
      f"{np.exp(barrier_error / kT):.2f}")
print(f"path quantum energy hbar omega, H: {u_h * kT * 1e3:.2f} meV")
print(f"path quantum rate factors: H {factor_h:.4f}, D {factor_d:.4f}")
print(f"k_D/k_H with path factors: {classical_ratio*factor_d/factor_h:.4f}")
print(f"k at {hot_temperature:.0f} K: {hot_capture:.3e} cm3/s")
print(f"k({hot_temperature:.0f} K)/k({temperature:.0f} K): "
      f"{hot_capture / capture:.2f}")
print("finished without a failed check")
```

Running it gives:

```
SOLVER TESTS (R = D = 1)
steady current / (4 pi R D c_inf): 1.0005
steady c/c_inf at r = 2R: 0.5003
Dt/R^2 = 1: current 3D 1.5641, 2D 0.9838
Dt/R^2 = 10: current 3D 1.1784, 2D 0.5339
Dt/R^2 = 100: current 3D 1.0564, 2D 0.3456
Dt/R^2 = 10000: current 3D 1.0056, 2D 0.1959
lattice mean visits G0: 1.51639
lattice R_eff/a, formula: 0.3149
lattice R_eff/a, direct solution: 0.3149
EXAMPLE INPUTS (rough typical values)
temperature: 300 K; kT: 0.02585 eV
D0: 1.0e-04 cm2/s; migration barrier: 0.20 eV
R: 0.30 nm; hop length: 0.50 nm
film thickness: 100 nm
trap density: 1.0e+18 cm^-3
hydrogen density: 1.0e+15 cm^-3
EXAMPLE RESULTS
D: 4.367e-08 cm2/s
k = 4 pi R D: 1.646e-14 cm3/s = 1.646e-20 m3/s
k for trap on reflecting plane: 8.231e-15 cm3/s
capture rate per empty trap: 16.46 1/s
hydrogen lifetime: 60.75 microseconds
capture length: 16.29 nm
classical k_D/k_H: 0.7074
NEGLECTED EFFECTS
settling time R^2/D: 20.61 ns
transient excess at one lifetime if the trap were isolated: 1.04 %
trap cell radius b: 6.20 nm
spherical one-trap cell, rate / (kN): 1.0936
single-site lattice R_eff: 0.1574 nm
single-site lattice k / k: 0.525
extra capture barrier: 0.10 eV
rough k factor from extra capture barrier: 0.0124
relative permittivity: 3.9
Coulomb length r_c: 14.28 nm
k factor, proton and negative trap, same D: 47.6
escape from film centre to absorbing faces at trapping rate kN: 9.26 %
H2 pairing / trapping: 2.00e-03
largest filled trap share: 1.00e-03
binding: 1.5 eV; attempt rate: 1.0e+13 1/s
release rate at 400 K: 1.26e-06 1/s
k factor for 0.05 eV lower migration barrier: 6.92
path quantum energy hbar omega, H: 25.59 meV
path quantum rate factors: H 1.0851, D 1.0417
k_D/k_H with path factors: 0.6791
k at 400 K: 1.139e-13 cm3/s
k(400 K)/k(300 K): 6.92
finished without a failed check
```
